# Interface-trap relaxation after a bias step: which carrier density belongs in the rate?

An interface trap captures free carriers at a rate set by their volume density at the interface. This page follows a trap 0.2 eV below the conduction band edge at a 4H-SiC/SiO₂ interface while the gate drives the surface from flat band into strong inversion. A wrong attempt comes first, then the correct derivation.

## Setting and conventions

The device is an n-channel transistor on a p-type body, with source, drain and body grounded. At $t=0$ the gate steps from flat band to strong inversion.

- $\psi_s$ is the surface potential relative to the neutral bulk, positive when the bands bend down towards the oxide. It is constant after the step.
- $n_b$ and $p_b$ are the electron and hole densities in the neutral bulk; $n_s$ and $p_s$ are those at the interface. All four are numbers per volume.
- Strong inversion means $n_s>p_b$.
- $f$ is the probability that the trap holds an electron. The trap holds zero or one electron, with a degeneracy factor of one.
- $c_n=\sigma_n v_{th}$ and $c_p=\sigma_p v_{th}$ are the capture coefficients; $e_n$ and $e_p$ are the emission rates. The step changes none of them.
- $E_c$, $E_v$ and $E_t$ are the band edges and trap level at the interface, $E_F$ is the Fermi level, and $k$ is the Boltzmann constant.

The carriers obey Boltzmann statistics. They are taken to reach their new surface densities at $t=0$ and to share one Fermi level from then on. Hence

$$n_s=n_b\,e^{q\psi_s/kT},\qquad p_s=p_b\,e^{-q\psi_s/kT},$$

$$n_sp_s=n_bp_b=N_cN_v\,e^{-E_g/kT}.$$

| Quantity | Value | Origin |
|---|---|---|
| Temperature $T$ | 300 K | given |
| Band gap $E_g$ | 3.26 eV | compiled value, Daiki Deguchi 2016; temperature not stated, assumed to apply at $T$ |
| Trap depth $E_c-E_t$ | 0.2 eV | given |
| Effective densities of states $N_c$, $N_v$ | 2 × 10¹⁹ and 2 × 10¹⁹ cm⁻³ | assumed |
| Bulk hole density $p_b$ | 10¹⁶ cm⁻³ | assumed |
| Surface potential $\psi_s$ after the step | 2.95 V | assumed |
| Cross-sections $\sigma_n$, $\sigma_p$ | 10⁻¹⁵ and 10⁻¹⁶ cm² | assumed |
| Thermal speed $v_{th}$, both carriers | 2 × 10⁷ cm/s | assumed |

The results below are those of this model. Its densities are $n_b=$ 6.86 × 10⁻³³ cm⁻³ in the bulk and $n_s=$ 2.48 × 10¹⁷ cm⁻³ at the interface.

## The wrong attempt

**This attempt is wrong. Its second step contains the error, and its conclusion is false.**

> 1. The occupancy changes by capture and emission of electrons and holes:
>
> $$\frac{df}{dt}=(c_nn+e_p)(1-f)-(c_pp+e_n)f.$$
>
> 2. The body is p-type, so the carrier densities are those of the body: $n=n_b$ and $p=p_b$. **(wrong)**
>
> 3. The time constant and the final occupancy are therefore
>
> $$\tau_b=\frac{1}{c_nn_b+c_pp_b+e_n+e_p},\qquad f_b=(c_nn_b+e_p)\,\tau_b.$$
>
> 4. The numbers are $\tau_b=$ 5.14 ns and $f_b=$ 7.86 × 10⁻⁴⁹. The trap stays empty in strong inversion. **(wrong)**

## The symptom

The answer does not contain $\psi_s$. It therefore predicts the same final occupancy for every gate bias.

At flat band the surface densities really are $n_b$ and $p_b$, so $f_b$ is the correct occupancy *before* the step. With $f_0=f_b$, the attempt predicts $f(t)=f_0$ at all later times: a bias step without any trap response.

The Fermi level gives an independent check. In the neutral bulk it lies $kT\ln(N_v/p_b)$ above the valence band edge. Downward bending brings the conduction band edge closer to it, so at the interface

$$E_c-E_F=E_g-kT\ln\frac{N_v}{p_b}-q\psi_s.$$

This is 0.114 eV, less than the trap depth of 0.2 eV. The Fermi level lies above the trap, and the Fermi function requires a final occupancy of

$$f=\frac{1}{1+e^{(E_t-E_F)/kT}},$$

which is 0.966. An almost empty trap contradicts this equilibrium.

## The faulty line

Step 2 is the faulty line. The doping type of the body does not determine which carriers meet the trap. The trap sits at the interface, so the rate equation needs the local densities:

$$n=n_s,\qquad p=p_s.$$

The units do not distinguish $n_s$ from $n_b$, but they do rule out a density per area. The coefficient $c_n$ is a volume per time, so $c_nn_s$ is a rate when $n_s$ is a number per volume. The inversion density per area would turn the product into a velocity.

## The mended derivation

### Solving the rate equation

With the surface densities in place,

$$\frac{df}{dt}=(c_nn_s+e_p)(1-f)-(c_pp_s+e_n)f.$$

Collecting the terms in $f$ gives

$$\frac{df}{dt}=(c_nn_s+e_p)-\frac{f}{\tau},$$

$$\frac1\tau=c_nn_s+c_pp_s+e_n+e_p.$$

Setting the derivative to zero gives the final occupancy

$$f_\infty=(c_nn_s+e_p)\,\tau.$$

The equation then reads $df/dt=-(f-f_\infty)/\tau$. Since the coefficients are constant after the step, its solution is

$$f(t)=f_\infty+(f_0-f_\infty)\,e^{-t/\tau}.$$

### Fixing the emission rates

In equilibrium, electron capture balances electron emission by itself:

$$c_nn(1-f)=e_nf.$$

The Fermi function gives $(1-f)/f=e^{(E_t-E_F)/kT}$, and the electron density is $n=N_ce^{-(E_c-E_F)/kT}$. The Fermi level cancels in the product:

$$e_n=c_nn_1,\qquad n_1=N_c\,e^{-(E_c-E_t)/kT}.$$

The same balance for holes, $c_ppf=e_p(1-f)$, gives

$$e_p=c_pp_1,\qquad p_1=N_v\,e^{-(E_t-E_v)/kT}.$$

For this trap $n_1=$ 8.73 × 10¹⁵ cm⁻³ and $e_n=$ 1.75 × 10⁸ s⁻¹.

### Checking the final occupancy

Multiplying the two definitions gives $n_1p_1=N_cN_ve^{-E_g/kT}$, which equals $n_sp_s$. With $r=n_s/n_1=p_1/p_s$,

$$f_\infty=\frac{r(c_nn_1+c_pp_s)}{(1+r)(c_nn_1+c_pp_s)}=\frac{n_s}{n_s+n_1}.$$

The capture coefficients have dropped out, as equilibrium requires. The value is 0.966, in agreement with the Fermi function above.

### The filling time

Taking $c_nn_s$ out of the total rate gives

$$\frac1\tau=c_nn_s\left[1+\frac{n_1}{n_s}+\frac{c_p(p_s+p_1)}{c_nn_s}\right].$$

When both fractions are much smaller than one,

$$\tau\simeq\frac{1}{\sigma_nv_{th}n_s}.$$

Here the fractions are 0.0352 and 3.28 × 10⁻⁵¹. The full expression gives $\tau=$ 0.195 ns, and the short form gives 0.202 ns.

The condition $n_s\gg n_1$ is separate from strong inversion, which compares $n_s$ with $p_b$. Three assumed surface potentials show the difference:

| $\psi_s$ (V) | $n_s$ (cm⁻³) | $f_\infty$ | $\tau$ (ns) | $1/(\sigma_nv_{th}n_s)$ (ns) |
|---|---|---|---|---|
| 2.90 | 3.58 × 10¹⁶ | 0.804 | 1.12 | 1.40 |
| 2.95 | 2.48 × 10¹⁷ | 0.966 | 0.195 | 0.202 |
| 3.00 | 1.71 × 10¹⁸ | 0.995 | 0.0290 | 0.0292 |

All three rows satisfy $n_s>p_b$. In the first, the short form still exceeds the full time constant by 24 percent, because emission contributes to the relaxation.

## The size of the error

The table compares the two calculations for the step to 2.95 V. The last row evaluates $f(t)$ at 0.5 ns, starting from the flat-band occupancy.

| Quantity | Bulk densities (wrong) | Surface densities |
|---|---|---|
| Time constant | 5.14 ns | 0.195 ns |
| Final occupancy | 7.86 × 10⁻⁴⁹ | 0.966 |
| Occupancy at 0.5 ns | 7.86 × 10⁻⁴⁹ | 0.892 |

The wrong time constant is too long by a factor of 26.4. This factor understates the mistake, because $e_n$ and $c_pp_b$ keep $\tau_b$ short even though hardly any electrons are available for capture. The occupancy reveals the missing electrons.

If the bulk density is put into the short form instead, the error is

$$\frac{1/(c_nn_b)}{1/(c_nn_s)}=\frac{n_s}{n_b}=e^{q\psi_s/kT}.$$

The supposed filling time becomes 7.29 × 10³⁹ s, too long by a factor of 3.61 × 10⁴⁹.

## Where the bulk densities do belong

Suppose the trap has filled and the gate steps back to flat band, with the surface densities again following at once. They are now $n_b$ and $p_b$, so the time constant of this second step is $\tau_b=$ 5.14 ns. Electron emission supplies 89.7 percent of its rate, and hole capture supplies 10.3 percent.

The wrong attempt thus calculated the relaxation towards flat band and assigned it to the step into inversion. To choose the densities for any step, use their values at the interface *after* that step. The state before the step enters through $f_0$.